# Escape-cone fraction of in-plane dipoles in a high-index LED

## Question

I am estimating how much light leaves the top of a planar LED with an InGaAs/GaAs quantum well emitting near 980 nm. The semiconductor index is 3.5, the surface is flat, and there is air above it. For now I want to neglect reflection at the interface, so any light inside the critical cone counts as escaped.

For an isotropic emitter I can do the solid-angle integral and I get about 2%. I am told that the dipoles in the well lie in the plane with random orientation, and that this makes the fraction nearly 1.5 times larger. When I put in the dipole pattern $\sin^2\theta$, with $\theta$ measured from the surface normal, I get about 0.13%, which is far smaller than the isotropic value.

What have I done wrong, where does 1.5 come from, and does the factor survive in a real device?

## Answer

Your $\sin^2\theta$ is the pattern of a dipole pointing along the surface normal. The angle in the dipole formula is measured from the dipole axis, and your dipoles lie at right angles to the normal. A dipole does not radiate along its own axis, so a vertical one sends almost nothing into a narrow cone about the normal, while an in-plane one radiates most strongly there.

**Assumptions.** The semiconductor is lossless, each dipole radiates as it would in an unbounded medium, and different dipoles have no fixed phase relation, so their powers add. Light sent downward is taken as lost. "Escape fraction" means the power entering the top cone divided by the total radiated power.

### The cone

Let $\theta$ be the angle from the surface normal inside the semiconductor. At the critical angle $\theta_c$ the refracted ray grazes the surface, so Snell's law gives $n\sin\theta_c=1$. With $c=\cos\theta_c$,

$$
c=\sqrt{1-\frac1{n^2}} .
$$

For $n=3.5$, $\sin\theta_c=0.285714$, $\theta_c=16.6^\circ$ and $c=0.958315$.

### The pattern of an in-plane dipole

The far field in direction $\hat{\mathbf n}$ is the part of the dipole transverse to $\hat{\mathbf n}$. For a unit dipole $\hat{\mathbf d}$ the power per solid angle is therefore

$$
\frac{dP}{d\Omega}\propto|\hat{\mathbf n}\times\hat{\mathbf d}|^2
=1-(\hat{\mathbf n}\cdot\hat{\mathbf d})^2 .
$$

Over the whole sphere, the average of $(\hat{\mathbf n}\cdot\hat{\mathbf d})^2$ is $1/3$, because the squares of the three components of $\hat{\mathbf n}$ have equal averages and add to 1. The total is $4\pi(1-1/3)=8\pi/3$, so the normalized pattern is

$$
p(\hat{\mathbf n})=\frac{3}{8\pi}\left[1-(\hat{\mathbf n}\cdot\hat{\mathbf d})^2\right].
$$

If the dipole lies in the plane at azimuth $\phi_d$, then $\hat{\mathbf n}\cdot\hat{\mathbf d}=\sin\theta\cos(\phi-\phi_d)$. Averaging over $\phi_d$ replaces $\cos^2(\phi-\phi_d)$ by $1/2$:

$$
p_\parallel(\theta)=\frac{3}{8\pi}\left(1-\tfrac12\sin^2\theta\right)
=\frac{3}{16\pi}\left(1+\cos^2\theta\right).
$$

The cone is symmetric about the normal, so the integral over $\phi$ does the same averaging even for one fixed in-plane dipole. Random azimuth is thus sufficient but not necessary for the cone fraction; what matters is that the dipole has no vertical component.

### The two fractions and their ratio

Put $u=\cos\theta$. Then $d\Omega=d\phi\,du$ after the limits are ordered from $c$ to 1, and

$$
\eta_\parallel=2\pi\,\frac{3}{16\pi}\int_c^1(1+u^2)\,du
=\frac38\left[(1-c)+\frac{1-c^3}{3}\right]
=\frac{4-3c-c^3}{8}.
$$

For the isotropic emitter the pattern is $1/(4\pi)$, so

$$
\eta_{\rm iso}=2\pi\,\frac1{4\pi}\int_c^1du=\frac{1-c}{2}.
$$

The numerator of $\eta_\parallel$ vanishes at $c=1$, so it contains the factor $1-c$. Multiplying out confirms

$$
(1-c)(4+c+c^2)=4+c+c^2-4c-c^2-c^3=4-3c-c^3 .
$$

Hence

$$
\frac{\eta_\parallel}{\eta_{\rm iso}}=\frac{4+c+c^2}{4}.
$$

With $c^2=0.918367$ and $c^3=0.880085$, the numbers are

$$
\eta_\parallel=\frac{4-2.874945-0.880085}{8}=0.03062,
\qquad
\eta_{\rm iso}=\frac{0.041685}{2}=0.02084,
$$

$$
\frac{\eta_\parallel}{\eta_{\rm iso}}=\frac{4+0.958315+0.918367}{4}=1.469 .
$$

So 3.06% of the light enters the top cone instead of 2.08%. Direct numerical integration of $|\hat{\mathbf n}\times\hat{\mathbf d}|^2$ over the cone and the sphere also gives 0.030621.

### Where 1.5 comes from

On the axis, $p_\parallel(0)=3/(8\pi)$, which is $3/2$ times the isotropic $1/(4\pi)$. A very narrow cone samples just this direction. A cone of finite width includes directions where $1+\cos^2\theta$ is smaller, so the ratio falls below $3/2$.

To see by how much, expand in $1/n$. From $c^2=1-1/n^2$ and $c=1-1/(2n^2)+O(n^{-4})$,

$$
\frac{\eta_\parallel}{\eta_{\rm iso}}
=\frac14\left(6-\frac{3}{2n^2}\right)+O(n^{-4})
=\frac32-\frac{3}{8n^2}+O(n^{-4}).
$$

This gives 1.4694 at $n=3.5$, against 1.4692 from the full formula. The shortfall from $3/2$ is 2.1%.

In the opposite limit, $n\to1$, there is no total reflection, $c\to0$, and the "cone" is the whole upper hemisphere. Both emitters then send half their power upward, and the ratio is 1. Between the limits the ratio rises steadily with $c$, since its derivative $(1+2c)/4$ is positive.

### Your 0.13%, and a check

For a vertical dipole $\hat{\mathbf n}\cdot\hat{\mathbf d}=\cos\theta$, and

$$
\eta_\perp=\frac34\int_c^1(1-u^2)\,du
=\frac{2-3c+c^3}{4}=\frac{(1-c)^2(2+c)}{4}=0.00129 .
$$

That is your number. The factor $(1-c)^2$ shows that it falls as the square of the cone's solid angle when the cone is narrow.

An ensemble oriented at random in three dimensions has two in-plane parts for each vertical part, and it must reproduce the isotropic result:

$$
\frac{2\eta_\parallel+\eta_\perp}{3}
=\frac{(4-3c-c^3)+(2-3c+c^3)}{12}=\frac{1-c}{2}.
$$

It does. This also explains the gain: an isotropic emitter spends one third of its power on a dipole component that contributes almost nothing to the cone. Moving that third into the plane multiplies the useful part by nearly $3/2$.

### Why the dipoles lie in the plane, and when they do not

The conduction-band state is $s$-like and the valence states are built from $p$-like orbitals. A vertical dipole requires the $p_z$ orbital, with orbital quantum number $m=0$ along the normal. At the zone centre, the heavy-hole state with $J=3/2$, $m_J=3/2$ is $|m{=}1,\uparrow\rangle$, which has no $p_z$ part. Its dipole rotates in the plane, and $|\hat{\mathbf n}\cdot\mathbf d|^2=\frac12\sin^2\theta$ gives the pattern used above.

Applying the lowering operator $J_-=L_-+S_-$ to that state gives the light-hole state:

$$
\sqrt3\,\left|\tfrac32,\tfrac12\right\rangle
=\sqrt2\,|0,\uparrow\rangle+|1,\downarrow\rangle .
$$

Its $p_z$ weight is $2/3$. If light-hole emission has a rate $R$ relative to heavy-hole emission, the vertical share of the total is

$$
z=\frac23\,\frac{R}{1+R},
\qquad
\eta=(1-z)\eta_\parallel+z\eta_\perp .
$$

I estimated $R$ for parabolic subbands with momentum-conserving transitions and the matrix elements at the zone centre. The inputs are a heavy–light splitting $\Delta=60$ meV, a sheet density of $10^{12}\ \mathrm{cm^{-2}}$, an electron mass of 0.065 and a mass of 0.20 for both holes, in units of the free-electron mass. With the density held fixed:

- At 300 K, $R=0.130$ and $z=0.077$. The cone fraction is 0.0284 and the ratio to isotropic is 1.36.
- At 360 K, $R=0.179$ and $z=0.101$. The cone fraction is 0.0277 and the ratio is 1.33.

The Boltzmann factor $e^{-\Delta/k_BT}$ alone would give $R=0.098$ and 0.145. Fermi filling raises these values. With $a=e^{(E-\mu)/k_BT}$ and $b=e^{\Delta/k_BT}>1$, the ratio of the hole occupations is $(a+1)/(ab+1)$, and this exceeds $1/b$ because $ab+b>ab+1$.

This estimate leaves out band mixing. Away from the zone centre the heavy- and light-hole states mix, so even the top heavy-hole subband acquires some $p_z$ character. A four-band model with infinite barriers and the same splitting and density gives a 300 K ratio of about 1.2 to 1.3 for wells 6 to 10 nm wide, depending on the band parameters. This model is only indicative. Infinite barriers overstate the confinement, so in the narrower wells the splitting can be held at 60 meV only with a tensile strain term, whereas InGaAs on GaAs is compressed. The result is also sensitive to $\Delta$: for an 8 nm well with InGaAs-like parameters the ratio is 1.22, 1.33 and 1.39 for $\Delta=60$, 90 and 120 meV, and the parabolic estimate gives 1.27 at 40 meV and 1.44 at 100 meV. Part of the drop from 1.36 comes from mixing, and part from hole masses that differ from the equal ones assumed above.

### What reflection does

The transmitted power needs the two polarizations separately. In-plane dipoles emit $s$ light with weight 1 and $p$ light with weight $u^2$; their sum is the $1+u^2$ found above. With power transmissions $T_s$ and $T_p$,

$$
\eta_\parallel^{T}=\frac38\int_c^1(T_s+u^2T_p)\,du,
\qquad
\eta_{\rm iso}^{T}=\frac14\int_c^1(T_s+T_p)\,du .
$$

Let $u'=\sqrt{1-n^2(1-u^2)}$ be the cosine of the angle in air. The reflection coefficients of the tangential electric field are

$$
r_s=\frac{nu-u'}{nu+u'},\qquad r_p=\frac{nu'-u}{nu'+u},\qquad T=1-|r|^2 .
$$

At normal incidence $T=4n/(n+1)^2=0.691$. Integration over the cone gives $\eta_\parallel^T=0.0206$ and $\eta_{\rm iso}^T=0.0141$. About one third of the power in the cone is reflected, yet the ratio changes only from 1.469 to 1.460.

The small drop can be traced by writing

$$
\frac{\eta_\parallel^T}{\eta_{\rm iso}^T}
=\frac32\left[1-\frac{\int_c^1(1-u^2)T_p\,du}{\int_c^1(T_s+T_p)\,du}\right].
$$

The deficit comes from $p$ light away from the axis. There $T_p\ge T_s$, which favours a larger deficit. To see the inequality, set $x=nu/u'$ and $y=nu'/u$, so that $|r_s|=(x-1)/(x+1)$ and $|r_p|=|y-1|/(y+1)$. Since $u\ge u'$, both $y\le n\le x$ and $1/y=x/n^2\le x$ hold, hence $|r_p|\le|r_s|$. Numerically the deficit grows from 2.1% to 2.7%.

### What the nearby surface does to the emission rate

The reflected wave also acts back on the dipole. For a well at depth $d$, it reaches the well with phase $\psi=4\pi nud/\lambda$, where $\lambda$ is the vacuum wavelength. The downward amplitude in each direction becomes $1+re^{i\psi}$ instead of 1. Adding downward and transmitted power, and using $|r|^2+T=1$, gives the rate relative to the unbounded medium:

$$
\frac{\Gamma}{\Gamma_0}=1+\frac34\int_0^1
\mathrm{Re}\left[(r_s+u^2r_p)e^{i\psi}\right]du .
$$

For $u<c$ the root $u'$ is positive imaginary and $|r|=1$. As a check on the signs, a perfect mirror at $d=0$ has $r_s=r_p=-1$, and the rate is $1-\frac34\cdot\frac43=0$: the image cancels an in-plane dipole.

At $d=200$ nm the relative rate is 1.031, so the transmitted fraction is $0.02056/1.031=0.0199$. For depths from 100 to 500 nm the rate runs from 0.84 to 1.10, which puts the fraction between about 0.019 and 0.024. The transmitted power itself does not depend on $d$ in this model, since a single upward wave in each direction meets the surface.

### The numbers for a device

Take a drive current of 20 mA and an internal efficiency of 0.90. At 980 nm the photon energy is 1.265 eV, so the generated optical power is

$$
0.90\times20\ \mathrm{mA}\times1.265\ \mathrm V=22.8\ \mathrm{mW}.
$$

Of this, 0.70 mW enters the top cone for in-plane dipoles and 0.47 mW for an isotropic emitter. With reflection included, 0.47 mW is transmitted for in-plane dipoles. The orientation gain and the reflection loss nearly cancel here, so an isotropic estimate without reflection gives almost the same power, but only because two errors offset each other. This comparison leaves out light-hole emission and the change in emission rate, which are not small. Light holes lower the power by about 7% at 300 K in the parabolic estimate, and by more with band mixing. The rate change shifts it by $-9\%$ to $+19\%$ for depths from 100 to 500 nm.

These are rough, ordinary values for a small near-infrared LED, and an index near 3.5 is reasonable for GaAs at this wavelength. Changing it to 3.4 or 3.6 moves the cone fraction to 0.0325 or 0.0289, while the ratio stays at 1.47. Real devices depart from the model in larger ways:

- **Encapsulation.** Under a flat medium of index 1.5, $c=\sqrt{1-(1.5/n)^2}$. The cone fraction rises to 0.069 and the ratio falls to 1.43. The light must still leave the encapsulant.
- **A bottom reflector.** The pattern is the same upward and downward. A lossless flat mirror would at most double the cone fraction, to 0.061, if interference and top reflection are neglected.
- **Reabsorption.** Suppose light that misses the cone is reabsorbed in the well with probability 0.30 and re-emitted with probability 0.90. Each round then returns a fraction $0.27(1-\eta_\parallel)$, and the geometric series multiplies the escape by $1/[1-0.27(1-0.0306)]=1.35$. The value 0.30 is an assumption and depends strongly on the chip.

A textured surface redirects trapped light into the cone, and the flat-surface formulas then no longer give the extraction efficiency.

For your estimate, the factor 1.47 holds for strictly in-plane dipoles under a flat surface in air, with reflection and the surface's effect on the emission rate neglected. Light-hole emission lowers it to about 1.36 at room temperature for the assumed splitting and zone-centre matrix elements, and band mixing lowers it further. The effect of the surface on the emission rate depends on what the isotropic emitter is. If its dipoles reorient quickly and share one averaged rate, the ratio shifts by up to about 0.1 for depths from 100 to 500 nm, in a direction that depends on the depth. If each dipole keeps its direction and all emit with the same efficiency, with directions spread uniformly over the sphere, the shift runs from about $-0.03$ to $+0.06$. A tilted dipole decays at a weighted mean of the in-plane and vertical rates, so the change does not cancel in the ratio. Only for an ensemble of purely in-plane and purely vertical dipoles does the shift stay below 0.01. Reflection matters much more for the absolute power than for the ratio. The remaining digits are in the numerical output below.

## Computed results

```
semiconductor index n = 3.50, air above
sin(critical angle) = 0.285714
critical angle = 16.602 deg
c = cos(critical angle) = 0.958315
c^2 = 0.918367, c^3 = 0.880085
in-plane fraction, formula = 0.030621 (3.062 %)
in-plane fraction, quadrature = 0.030621
isotropic fraction = 0.020843 (2.084 %)
vertical-dipole fraction = 0.001285 (0.1285 %)
ratio in-plane/isotropic = 1.46917
ratio from 3/2 - 3/(8 n^2) = 1.46939
shortfall of ratio below 3/2 = 2.06 %
wavelength = 980 nm, photon = 1.2651 eV
current = 20 mA, internal eff. = 0.90
generated optical power = 22.77 mW
power into top cone, in-plane = 0.697 mW
power into top cone, isotropic = 0.475 mW
normal-incidence transmission = 0.6914
in-plane fraction with Fresnel loss = 0.020556
isotropic fraction with Fresnel loss = 0.014079
mean cone transmission, in-plane = 0.6713
ratio with Fresnel loss = 1.46002
transmitted top power, in-plane = 0.468 mW
well depth = 200 nm, relative rate = 1.0308
escape with reflection and rate = 0.019941
relative rate, depths 100-500 nm = 0.8400 to 1.1010
vertical share: heavy hole 0.0000, light hole 0.6667
hole splitting = 60 meV, sheet density = 1.0e+12 cm^-2
in-plane masses: electron 0.065, holes 0.20 m_e
300 K: LH/HH emission = 0.1299, Boltzmann = 0.0982
300 K: vertical share = 0.0767, cone fraction = 0.028373, ratio = 1.3613
360 K: LH/HH emission = 0.1789, Boltzmann = 0.1446
360 K: vertical share = 0.1012, cone fraction = 0.027653, ratio = 1.3268
reabsorption probability = 0.30, recycling factor = 1.3545
n = 3.4: in-plane fraction = 0.032450, ratio = 1.46732
n = 3.6: in-plane fraction = 0.028943, ratio = 1.47087
encapsulant index 1.5: in-plane fraction = 0.068990, ratio = 1.42996
```
